**Wind force on an impurity in a one-dimensional crystal**

The program tests $F=\hbar\Gamma RQ$ with $Q=\tfrac12\partial_X(\arg r-\arg r')$. Here $X$ is the impurity position, $r$ and $r'$ are the reflection amplitudes from left and right, $R=|r|^2$, and $\Gamma$ is the excess arrival rate of electrons from the left. It asserts that the force integral agrees with the derivatives of the scattering amplitudes, and that the cell average of $Q$ is $2k$ plus an integer multiple of $G=2\pi/a$. It also asserts the point, weak and smooth limits, and the change of that integer across the critical width. A propagated wave packet must give the predicted impulse to the impurity, and the impulses on impurity and host must add up to the momentum lost. For the same Bloch state and site, the output shows $Q=61.2$ nm⁻¹ for a sharp impurity and $-6.62$ nm⁻¹ for a wide one, against $2k=21.4$ nm⁻¹. An average over transverse modes makes the wide impurity's force positive again, so the sign reversal belongs to the single channel and is not a prediction for copper.

## Numerical check

```python
"""
RESULT UNDER TEST: the wind force on an impurity in a crystal is
    F = hbar * Gamma * R * Q,   Q = (1/2) d/dX [arg r - arg r'],
not hbar * Gamma * R * 2k.  The host takes the rest of the momentum.
Symbols: X impurity position; r, r' reflection amplitudes from left and right;
R = |r|^2; Gamma excess arrival rate from the left (both spins); k Bloch
wavenumber; G = 2 pi / a; positive = along the electron flow.
Host: V(x) = -V0 cos(G x), ions at x = 0, a, 2a, ...
Impurity: Gaussian of standard deviation s and integral 'area'.
Units: nm, eV; momenta are divided by hbar (1/nm); time is in hbar/eV.
On the right of the impurity the solution is psi_k; on the left it is
A psi_k + B conj(psi_k), so t = 1/A, r = B/A, r' = -conj(B)/A.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.integrate import trapezoid
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
a, V0 = 0.25, 4.0
G = 2 * np.pi / a
kF = 0.85 * np.pi / a
area = 0.2
sharp, wide = 0.01, 0.12
mid = a / 2
orders = np.arange(-6, 7)


def bands(k):
    H = np.diag(C * (k + orders * G)**2)
    H = H - V0 / 2 * (np.eye(13, k=1) + np.eye(13, k=-1))
    return np.linalg.eigh(H)


def bloch(k):
    """Lowest-band energy, plane-wave coefficients and hbar * velocity."""
    E, vec = bands(k)
    c = vec[:, 0] * np.sign(vec[6, 0])
    return E[0], c, 2 * C * np.sum(c**2 * (k + orders * G))


def bloch_wave(k, c, x):
    return np.exp(1j * np.outer(np.atleast_1d(x), k + orders * G)) @ c


def impurity(y, s, w):
    return w / (s * np.sqrt(2 * np.pi)) * np.exp(-y**2 / (2 * s**2))


def scatter(k, X, s, w):
    """Numerov solution of the full Schroedinger equation for each X."""
    X = np.atleast_1d(np.asarray(X, float))
    E, c, hv = bloch(k)
    L = a / 2 + 8 * s + 0.001
    n = int(np.ceil(2 * L / min(0.001, s / 10)))
    x = np.linspace(-L, L, n + 1)
    h = x[1] - x[0]
    v = impurity(x[:, None] - X, s, w)
    f = (-V0 * np.cos(G * x)[:, None] + v - E) / C
    g = 1 - h**2 * f / 12
    b = 2 + 5 * h**2 * f / 6
    phi = np.empty((n + 1, len(X)), complex)
    ends = bloch_wave(k, c, [x[0], x[1], x[n - 1], x[n]])
    phi[n], phi[n - 1] = ends[3], ends[2]
    for i in range(n - 1, 0, -1):
        phi[i - 1] = (b[i] * phi[i] - g[i + 1] * phi[i + 1]) / g[i - 1]
    p0, p1 = ends[0], ends[1]
    det = p0 * np.conj(p1) - p1 * np.conj(p0)
    A = (phi[0] * np.conj(p1) - phi[1] * np.conj(p0)) / det
    B = (p0 * phi[1] - p1 * phi[0]) / det
    return A, B, phi, x, v, hv


def from_phases(k, X, s, w):
    """R, R*Q and left-incidence impulse from derivatives of amplitudes."""
    X = np.atleast_1d(np.asarray(X, float))
    d, n = 1e-4, len(X)
    A, B = scatter(k, np.concatenate([X - d, X, X + d]), s, w)[:2]
    r, t = B / A, 1 / A

    def slope(z):
        return (z[2 * n:] - z[:n]) / (2 * d)
    m = slice(n, 2 * n)
    RQ = np.imag(np.conj(B[m]) * slope(B)) / np.abs(A[m])**2
    left = np.imag(np.conj(r[m]) * slope(r) + np.conj(t[m]) * slope(t))
    return np.abs(r[m])**2, RQ, left


def from_force(k, X, s, w):
    """The same quantities from the integral of density times v'."""
    A, B, phi, x, v, hv = scatter(k, X, s, w)
    assert np.max(np.abs(np.abs(A)**2 - np.abs(B)**2 - 1)) < 1e-5
    dv = -(x[:, None] - np.atleast_1d(X)) / s**2 * v
    psi_left = phi / A
    psi_right = -np.conj(B) / A * phi + np.conj(phi)
    h = x[1] - x[0]
    pL = np.sum(np.abs(psi_left)**2 * dv, axis=0) * h / hv
    pR = np.sum(np.abs(psi_right)**2 * dv, axis=0) * h / hv
    return np.abs(B / A)**2, (pL - pR) / 2, pL


# Force by quadrature against scattering phases, also at unsymmetric sites
sites = np.array([-0.08, 0.0, 0.03, 0.09, 0.125])
worst = 0.0
for frac in (0.3, 0.6, 0.85):
    for s in (sharp, 0.05, wide):
        one = from_force(frac * np.pi / a, sites, s, area)
        two = from_phases(frac * np.pi / a, sites, s, area)
        for u, z in zip(one[1:], two[1:]):
            worst = max(worst, np.max(np.abs(u - z)) / np.max(np.abs(u)))
assert worst < 2e-3

# Cell average of the quadrature force per reflection: 2k + integer * G
cell = -a / 2 + a * np.arange(128) / 128
Q_cell, turns = {}, {}
for s in (sharp, wide):
    R_, P_, _ = from_force(kF, cell, s, area)
    Q_cell[s] = P_ / R_
    m = (Q_cell[s].mean() - 2 * kF) / G
    turns[s] = int(round(m))
    assert abs(m - turns[s]) < 2e-3
assert turns[sharp] == 0 and turns[wide] == -1
assert Q_cell[sharp].min() > 0 and Q_cell[wide].max() < 0

# Point impurity: hbar Q = 2 m v_g / |psi_k(X)|^2
EF, cF, hvF = bloch(kF)
R_, P_, _ = from_force(kF, sites, 0.002, area)
local = hvF / C / np.abs(bloch_wave(kF, cF, sites))**2
point_error = np.max(np.abs(P_ / R_ / local - 1))
assert point_error < 0.03   # finite width of the narrow Gaussian

# Weak impurity: interference of momenta 2k + mG
CC = np.convolve(cF, cF)
m_all = np.arange(-12, 13)
q_all = 2 * kF + m_all * G


def weak_Q(X, s):
    terms = CC * np.exp(-q_all**2 * s**2 / 2) * np.exp(1j * q_all * X)
    return np.real(np.sum(q_all * terms) / np.sum(terms))


Xw = np.array([0.0, 0.05, 0.09])
R_, P_, _ = from_force(kF, Xw, 0.05, 1e-3)
Qw = np.array([weak_Q(X, 0.05) for X in Xw])
assert np.max(np.abs(P_ / R_ - Qw)) < 0.015 * np.max(np.abs(Qw))

# Smooth low barrier at k = kF: Q is close to 2k - G at every site
R_, P_, _ = from_force(kF, sites, 0.25, area)
assert np.max(np.abs(P_ / R_ / (2 * kF - G) - 1)) < 0.02

# Critical width from the weak-impurity sum; winding from full scattering
s_crit = brentq(lambda s: np.sum(CC * np.exp(-q_all**2 * s**2 / 2)
                                 * (-1.0)**m_all), 0.005, 0.1)


def winding(s):
    B = scatter(kF, np.linspace(-a / 2, a / 2, 257), s, area)[1]
    return (np.sum(np.angle(B[1:] / B[:-1])) - 2 * kF * a) / (2 * np.pi)


wind_below, wind_above = winding(0.8 * s_crit), winding(1.25 * s_crit)
assert abs(wind_below) < 1e-3 and abs(wind_above + 1) < 1e-3

# Wave packet: measured impulses on impurity and host
cells, per_cell = 400, 8
N = cells * per_cell
dx = a / per_cell
x = (np.arange(N) - N // 2) * dx
q = 2 * np.pi * np.fft.fftfreq(N, dx)
ks = kF + 2 * np.pi / (cells * a) * np.arange(-12, 13)
sigma_k = 0.125
amp = np.exp(-(ks - kF)**2 / (4 * sigma_k**2))
psi = np.zeros(N, complex)
for kk, g_ in zip(ks, amp):
    psi += g_ * np.exp(1j * kk * 22.0) * bloch_wave(kk, bloch(kk)[1], x)
psi /= np.sqrt(np.sum(np.abs(psi)**2))


def mean_momentum(f):
    dens = np.abs(fft(f))**2
    return np.sum(q * dens) / np.sum(dens)


v_imp = impurity(x - mid, wide, area)
dv_imp = -(x - mid) / wide**2 * v_imp
dV_host = V0 * G * np.sin(G * x)
dt, steps, every = 0.005, 20000, 10
half = np.exp(-0.5j * dt * (v_imp - V0 * np.cos(G * x)))
full, kin = half**2, np.exp(-1j * dt * C * q**2)
p_start = mean_momentum(psi)
psi = psi * half
imp_packet = host_packet = 0.0
for i in range(steps):
    psi = ifft(kin * fft(psi))
    if i % every == 0:
        dens = psi.real**2 + psi.imag**2
        imp_packet += dens @ dv_imp * dt * every
        host_packet += dens @ dV_host * dt * every
    psi *= full
psi *= np.conj(half)
lost = p_start - mean_momentum(psi)
weights = amp**2 / np.sum(amp**2)
imp_theory = total_theory = 0.0
for kk, wt in zip(ks, weights):
    R_, RQ_, _ = from_phases(kk, mid, wide, area)
    imp_theory += wt * RQ_[0]
    total_theory += wt * R_[0] * bloch(kk)[2] / C
tol = 0.025 * abs(total_theory)   # time step and finite packet length
assert abs(imp_packet - imp_theory) < tol
assert abs(lost - total_theory) < tol
assert abs(imp_packet + host_packet - lost) < tol

# Worked example
j_MA, T_use, rho = 1.0, 373.0, 2.0          # MA/cm2, K, micro-ohm cm
current = j_MA * 1e10 * (a * 1e-9)**2       # A per channel
kT = const.k * T_use / const.e
both = hvF / C                            # 2 m v_g / hbar
E_edge = bands(np.pi / a)[0]
print(f"ion spacing a = {a} nm; V0 = {V0} eV; G = {G:.3f} /nm")
print(f"k = {kF:.3f} /nm; 2k = {2*kF:.3f} /nm; 2k-G = {2*kF-G:.3f} /nm")
print(f"Fermi energy from band bottom = {EF-bloch(0)[0]:.3f} eV")
print(f"band top above Fermi energy = {E_edge[0]-EF:.3f} eV")
print(f"band gap = {E_edge[1]-E_edge[0]:.3f} eV")
print(f"hbar v_g = {hvF:.4f} eV nm; 2 m v_g/hbar = {both:.3f} /nm")
print(f"density at midpoint / mean = "
      f"{abs(bloch_wave(kF, cF, mid)[0])**2:.4f}")
print(f"point-impurity Q at midpoint = {local[-1]:.3f} /nm")
print(f"impurity area = {area} eV nm; weak-limit critical width = {s_crit:.4f} nm")
print(f"winding m at 0.8 and 1.25 critical width = "
      f"{round(wind_below)+0}, {round(wind_above)}")
print(f"current density = {j_MA} MA/cm2; per channel = "
      f"{current*1e9:.3f} nA")
for name, s in (("sharp", sharp), ("wide", wide)):
    R_, RQ_, _ = from_phases(kF, mid, s, area)
    R1, Q1 = R_[0], RQ_[0] / R_[0]
    Gamma = current / const.e / (1 - R1)
    scale = const.hbar / const.e * Gamma * 1e6
    print(f"{name}: width = {s} nm; height = {impurity(0, s, area):.3f} eV")
    print(f"{name}: R = {R1:.5f}; Gamma = {Gamma:.3e} /s")
    print(f"{name}: Q at midpoint = {Q1:.3f} /nm")
    print(f"{name}: host share at midpoint = {both-Q1:.3f} /nm")
    print(f"{name}: Q over cell = {Q_cell[s].min():.3f} to "
          f"{Q_cell[s].max():.3f} /nm")
    print(f"{name}: cell mean Q = {Q_cell[s].mean():.3f} /nm; "
          f"m = {turns[s]}")
    print(f"{name}: true wind force = {scale*R1*Q1:.4f} ueV/nm")
    print(f"{name}: naive 2k force = {scale*R1*2*kF:.4f} ueV/nm")
    print(f"{name}: bias window = {np.pi*scale:.3f} ueV")
print(f"packet: impulse on impurity = {imp_packet:.4f} /nm "
      f"(theory {imp_theory:.4f})")
print(f"packet: impulse on host = {host_packet:.4f} /nm")
print(f"packet: momentum lost = {lost:.4f} /nm "
      f"(theory {total_theory:.4f})")
print(f"largest force-phase mismatch = {worst:.1e} (relative)")
print(f"point-formula mismatch = {point_error:.1e} (relative)")

# Size of neglected effects for the wide impurity at the midpoint
RQ0 = from_phases(kF, mid, wide, area)[1][0]


def sample(k_list):
    E = np.array([bloch(kk)[0] for kk in k_list])
    P = np.array([from_phases(kk, mid, wide, area)[1][0] for kk in k_list])
    return E, P


E_, P_ = sample(np.linspace(0.75, 0.95, 41) * np.pi / a)
thermal = 1 / np.cosh((E_ - EF) / (2 * kT))**2
RQ_hot = trapezoid(P_ * thermal, E_) / trapezoid(thermal, E_)
E_, P_ = sample(np.linspace(0.02, 0.85, 43) * np.pi / a)
RQ_modes = trapezoid(P_, E_) / (E_[-1] - E_[0])
k_flip = brentq(lambda z: from_phases(z * np.pi / a, mid, wide, area)[1][0],
                0.45, 0.85, xtol=1e-5)
print(f"temperature = {T_use} K; kT = {kT:.4f} eV")
print(f"wide: RQ cold = {RQ0:.4f} /nm; thermal = {RQ_hot:.4f} /nm")
print(f"wide: RQ averaged over transverse modes = {RQ_modes:.4f} /nm")
print(f"wide: sign changes at k = {k_flip:.3f} pi/a")
print(f"  that is {EF-bloch(k_flip*np.pi/a)[0]:.3f} eV below Fermi energy")
field = rho * 1e-6 * j_MA * 1e6             # V/cm
print(f"rough resistivity = {rho} uohm cm; field = {field:.2f} V/cm")
print(f"direct force size, unit charge = {field*1e-7*1e6:.3f} ueV/nm")
print("success")
```

Running it gives:

```
ion spacing a = 0.25 nm; V0 = 4.0 eV; G = 25.133 /nm
k = 10.681 /nm; 2k = 21.363 /nm; 2k-G = -3.770 /nm
Fermi energy from band bottom = 3.701 eV
band top above Fermi energy = 0.564 eV
band gap = 3.993 eV
hbar v_g = 0.5024 eV nm; 2 m v_g/hbar = 13.187 /nm
density at midpoint / mean = 0.2335
point-impurity Q at midpoint = 56.474 /nm
impurity area = 0.2 eV nm; weak-limit critical width = 0.0362 nm
winding m at 0.8 and 1.25 critical width = 0, -1
current density = 1.0 MA/cm2; per channel = 0.625 nA
sharp: width = 0.01 nm; height = 7.979 eV
sharp: R = 0.00778; Gamma = 3.932e+09 /s
sharp: Q at midpoint = 61.199 /nm
sharp: host share at midpoint = -48.012 /nm
sharp: Q over cell = 6.872 to 61.199 /nm
sharp: cell mean Q = 21.363 /nm; m = 0
sharp: true wind force = 1.2328 ueV/nm
sharp: naive 2k force = 0.4303 ueV/nm
sharp: bias window = 8.130 ueV
wide: width = 0.12 nm; height = 0.665 eV
wide: R = 0.04545; Gamma = 4.087e+09 /s
wide: Q at midpoint = -6.621 /nm
wide: host share at midpoint = 19.809 /nm
wide: Q over cell = -6.621 to -1.484 /nm
wide: cell mean Q = -3.770 /nm; m = -1
wide: true wind force = -0.8095 ueV/nm
wide: naive 2k force = 2.6116 ueV/nm
wide: bias window = 8.451 ueV
packet: impulse on impurity = -0.3018 /nm (theory -0.3018)
packet: impulse on host = 0.9063 /nm
packet: momentum lost = 0.6045 /nm (theory 0.6045)
largest force-phase mismatch = 1.4e-06 (relative)
point-formula mismatch = 3.2e-03 (relative)
temperature = 373.0 K; kT = 0.0321 eV
wide: RQ cold = -0.3009 /nm; thermal = -0.3020 /nm
wide: RQ averaged over transverse modes = 0.7386 /nm
wide: sign changes at k = 0.664 pi/a
  that is 1.282 eV below Fermi energy
rough resistivity = 2.0 uohm cm; field = 2.00 V/cm
direct force size, unit charge = 0.200 ueV/nm
success
```
